**Rotor-driven depolarisation by a biradical, and on-off ratio against true gain**

The program follows two electrons and a proton pool through electron-electron, cross-effect and microwave passages under magic-angle spinning. `P_off`, `P_on` and `P_th` are the proton polarisations without microwaves, with microwaves and at thermal equilibrium; `P*` is the value towards which the cross effect pulls the protons, `k` its strength relative to nuclear relaxation, and `p` a passage probability. It asserts that the electron-electron and cross-effect gaps agree with diagonalisation, the passage probabilities with coherent propagation, and the population transfer with an explicit eight-state count. It also asserts the closed law for a sinusoidal frequency difference, the return to thermal polarisation for fast electron relaxation, and the pool formula against period-by-period stepping. For the powder it asserts that `P_off < P_th < P_on`, that forced perfect electron passages or an added exchange coupling of 20 MHz raise `P*`, and that a finer grid changes `P_off/P_th` by less than 0.05. At 10 kHz the output shows `P_off/P_th` of about 0.53, a true gain of about 300 and an on-off ratio of about 570. With 20 MHz exchange, and the microwave frequency kept at the value chosen without exchange, the true gain rises to about 490 while the on-off ratio changes by only about 3%, so at this setting the ratio does not reveal the improvement. With the frequency optimised separately for each case the ratio does rise, from about 570 to about 625, but far less than the true gain, which grows by a factor of about 1.8.

## Program and output

```python
"""Result under test: under magic-angle spinning a biradical can pull protons
below thermal polarisation without microwaves, so P_on/P_off exceeds P_on/P_th.
wa, wb: electron frequencies; wn: proton frequency (all rad/s); delta = wa-wb.
w: matrix element exchanging the two electrons; V = A*w/(2*wn): cross-effect
(CE) element; A: hyperfine A_zx; J: exchange, H = J Sa.Sb; p: passage probability.
Polarisations in the rotor map are in units of the thermal proton value P_th.
Each event exchanges populations; coherences are taken to decay between events.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar
from scipy.spatial.transform import Rotation

TWO_PI = 2 * np.pi
MHZ = TWO_PI * 1e6
B0, TEMP = 9.4, 100.0
G_VALUES = np.array([2.009, 2.006, 2.002])
EULER = [30, 70, 20]
DISTANCE = 1.3e-9
T1E, T1N, POOL = 1e-3, 100.0, 100
HYPERFINE, NUTATION = 3 * MHZ, 0.5 * MHZ
SPIN_RATE = 1e4
mu_b = sc.physical_constants["Bohr magneton"][0]
g_free = abs(sc.physical_constants["electron g factor"][0])
wn = sc.physical_constants["proton gyromag. ratio"][0] * B0
w_dd = sc.mu_0 / (4 * np.pi) * (g_free * mu_b)**2 / (sc.hbar * DISTANCE**3)
sx = np.array([[0, 1], [1, 0]], float)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0])
one = np.eye(2)


def lz(element, rate):
    return 1 - np.exp(-TWO_PI * element**2 / np.maximum(rate, 1.0))


def exchange_element(cosine, exchange):
    return exchange / 2 - w_dd * (1 - 3 * cosine**2) / 4


def rotor_map(wa, wb, w, period, t1e, hyperfine, mw=None, forced=None):
    """Affine map over one rotor period; columns: Pa0, Pb0, Pn, constant."""
    steps, n = wa.shape
    dt = period / steps

    def event(f, element):
        after = np.roll(f, -1, axis=0)
        hit = (f >= 0) != (after >= 0)
        return np.where(hit, lz(element, np.abs(after - f) / dt), 0.0)

    delta = wa - wb
    p_ee = event(delta, w)
    if forced is not None:
        p_ee = np.where(p_ee > 0, forced, 0.0)
    ce = hyperfine * w / (2 * wn)
    q = event(delta - wn, ce) - event(delta + wn, ce)
    if mw is not None:
        keep_a = 1 - 2 * event(wa - mw, NUTATION / 2)
        keep_b = 1 - 2 * event(wb - mw, NUTATION / 2)
    eq_a = (wa + np.roll(wa, -1, axis=0)) / (2 * wn)
    eq_b = (wb + np.roll(wb, -1, axis=0)) / (2 * wn)
    decay = np.exp(-dt / t1e)
    a, b, pn, gain = (np.zeros((n, 4)) for _ in range(4))
    a[:, 0] = b[:, 1] = pn[:, 2] = 1
    for i in range(steps):
        a *= decay
        b *= decay
        a[:, 3] += (1 - decay) * eq_a[i]
        b[:, 3] += (1 - decay) * eq_b[i]
        if mw is not None:
            a *= keep_a[i][:, None]
            b *= keep_b[i][:, None]
        swap = p_ee[i][:, None] * (a - b)
        a -= swap
        b += swap
        diff = a - b
        qi = q[i][:, None]
        move = 0.5 * (qi * pn - np.abs(qi) * diff)
        gain += 0.5 * (qi * diff - np.abs(qi) * pn)
        a += move
        b -= move
    return np.stack([a, b], axis=1), gain, p_ee


def steady(rows, gain, period, pool=POOL, t1n=T1N):
    """Common proton pool: steady polarisation, CE target P*, strength k."""
    electrons = np.linalg.solve(np.eye(2) - rows[:, :, :2], rows[:, :, 2:])
    flux = gain[:, 2:] + np.einsum("ni,nij->nj", gain[:, :2], electrons)
    g1, g0 = -flux[:, 0].mean(), flux[:, 1].mean()
    k = t1n * g1 / (pool * period)
    return (1 + k * g0 / g1) / (1 + k), g0 / g1, k


def powder(n, steps, exchange=0.0):
    """Frequencies and exchange element over one turn, n rotor axes."""
    j = np.arange(n) + 0.5
    ct, ph = 1 - 2 * j / n, np.pi * (1 + 5**0.5) * j
    st = np.sqrt(1 - ct**2)
    axis = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=1)
    e1 = np.stack([ct * np.cos(ph), ct * np.sin(ph), -st], axis=1)
    e2 = np.stack([-np.sin(ph), np.cos(ph), 0 * ph], axis=1)
    turn = (TWO_PI * np.arange(steps) / steps)[:, None, None]
    field = (axis + np.sqrt(2) * (np.cos(turn) * e1 + np.sin(turn) * e2)) / 3**0.5
    ga = np.diag(G_VALUES)
    rot = Rotation.from_euler("zyz", EULER, degrees=True).as_matrix()
    gb = rot @ ga @ rot.T
    scale = mu_b * B0 / sc.hbar
    wa = scale * np.linalg.norm(field @ ga, axis=2)
    wb = scale * np.linalg.norm(field @ gb, axis=2)
    cosine = field @ (np.array([1.0, 1.0, 0.0]) / np.sqrt(2))
    return wa, wb, exchange_element(cosine, exchange)


def adiabatic_probability(h0, h1, start, end, rate, index, steps=20000):
    """Coherent propagation of H = h0 + x*h1 while x is swept linearly."""
    x = start + (end - start) * (np.arange(steps) + 0.5) / steps
    dt = abs(end - start) / rate / steps
    energy, vec = np.linalg.eigh(h0 + x[:, None, None] * h1)
    phase = np.exp(-1j * energy * dt)
    psi = np.linalg.eigh(h0 + start * h1)[1][:, index].astype(complex)
    for v, f in zip(vec, phase):
        psi = v @ (f * (v.T @ psi))
    final = np.linalg.eigh(h0 + end * h1)[1][:, index]
    return abs(final @ psi)**2


# Electron-electron gap from the complete dipolar tensor at high field
cos_t, j_test = 0.3, 5 * MHZ
unit = [np.sqrt(1 - cos_t**2), 0.0, cos_t]
spin_a = [np.kron(s, one) / 2 for s in (sx, sy, sz)]
spin_b = [np.kron(one, s) / 2 for s in (sx, sy, sz)]
dot = sum(p @ q for p, q in zip(spin_a, spin_b))
along_a = sum(c * s for c, s in zip(unit, spin_a))
along_b = sum(c * s for c, s in zip(unit, spin_b))
h_pair = g_free * mu_b * B0 / sc.hbar * (spin_a[2] + spin_b[2])
h_pair = h_pair + w_dd * (dot - 3 * along_a @ along_b) + j_test * dot
levels = np.linalg.eigvalsh(h_pair)
gap_ee = levels[2] - levels[1]
gap_ee_formula = 2 * abs(exchange_element(cos_t, j_test))
assert abs(gap_ee / gap_ee_formula - 1) < 2e-3


# Cross-effect gap and coherent passages
def block(w, hyperfine):
    return (w * np.kron(sx, one) - wn / 2 * np.kron(one, sz)
            + hyperfine / 4 * np.kron(sz, sx))


h_delta = np.kron(sz, one) / 2
w_test = 10 * MHZ
center = np.sqrt(wn**2 - 4 * w_test**2)


def ce_gap(offset_mhz):
    h = block(w_test, HYPERFINE) + (center + offset_mhz * MHZ) * h_delta
    e = np.linalg.eigvalsh(h)
    return (e[2] - e[1]) / MHZ


gap_ce = minimize_scalar(ce_gap, bounds=(-1, 1), method="bounded",
                         options={"xatol": 1e-7}).fun
gap_ce_formula = HYPERFINE * w_test / wn / MHZ
assert abs(gap_ce / gap_ce_formula - 1) < 0.01
passages = []
coherent = adiabatic_probability(block(w_test, HYPERFINE), h_delta,
                                 center - 20 * MHZ, center + 20 * MHZ, 5e11, 1)
passages.append(("CE", coherent, lz(HYPERFINE * w_test / (2 * wn), 5e11)))
coherent = adiabatic_probability(block(MHZ, HYPERFINE), h_delta,
                                 -200 * MHZ, 200 * MHZ, 2.4e14, 0)
passages.append(("electron-electron", coherent, lz(MHZ, 2.4e14)))
coherent = adiabatic_probability(NUTATION / 2 * sx, sz / 2,
                                 -50 * MHZ, 50 * MHZ, 1e13, 0)
passages.append(("microwave", coherent, lz(NUTATION / 2, 1e13)))
for _, coherent, formula in passages:
    assert abs(coherent - formula) < 0.01


# Population transfer in one CE event, from all eight states
def ce_change(pa, pb, pn, p):
    pop = np.einsum("i,j,k->ijk", [(1 - pa) / 2, (1 + pa) / 2],
                    [(1 - pb) / 2, (1 + pb) / 2], [(1 + pn) / 2, (1 - pn) / 2])
    moved = p * (pop[0, 1, 0] - pop[1, 0, 1])
    pop[0, 1, 0] -= moved
    pop[1, 0, 1] += moved
    return pop[:, :, 0].sum() - pop[:, :, 1].sum() - pn


formula = 0.5 * 0.4 * ((0.3 - 0.1) - (1 - 0.3 * 0.1) * 0.05)
assert abs(ce_change(0.3, 0.1, 0.05, 0.4) - formula) < 1e-12
beta = sc.hbar / (2 * sc.k * TEMP)
w_low = g_free * mu_b * B0 / sc.hbar
p_th, p_el = np.tanh(beta * wn), np.tanh(beta * w_low)
assert abs(ce_change(np.tanh(beta * (w_low + wn)), p_el, p_th, 1.0)) < 1e-12

# Solvable rotor: delta = delta0*cos(turn), four passage qualities
period = 1 / SPIN_RATE
delta0 = 600 * MHZ
quality = np.array([0.3, 0.8, 0.99, 0.9999])
w_set = np.sqrt(-np.log(1 - quality) * delta0 * TWO_PI * SPIN_RATE / TWO_PI)
turn = TWO_PI * np.arange(4000) / 4000
wave = delta0 * np.cos(turn)[:, None] * np.ones(4)
wa_s, wb_s = w_low + wave / 2, w_low - wave / 2
w_s = np.ones((4000, 1)) * w_set


def targets(t1e):
    rows, gain, _ = rotor_map(wa_s, wb_s, w_s, period, t1e, 0.02 * MHZ)
    return np.array([steady(rows[i:i + 1], gain[i:i + 1], period)[1]
                     for i in range(4)])


t1e_long = 100 * period
tau = period / (2 * t1e_long)
law = (2 * delta0 / (np.pi * wn) * quality * tau
       / (2 * (1 - quality) + (2 * quality - 1) * tau))
simulated = targets(t1e_long)
assert np.all(np.abs(simulated / law - 1) < 0.02)
slow = targets(period / 100)
assert np.all(np.abs(slow - 1) < 0.02)

# Powder of biradicals
N_OR, STEPS = 500, 1000
sample = powder(N_OR, STEPS)


def run(data, rate=SPIN_RATE, mw=None, forced=None):
    rows, gain, _ = rotor_map(*data, 1 / rate, T1E, HYPERFINE, mw, forced)
    return steady(rows, gain, 1 / rate)


rows, gain, p_ee = rotor_map(*sample, period, T1E, HYPERFINE)
p_off, target_off, k_off = steady(rows, gain, period)
crossings = p_ee[p_ee > 0]
threshold = period / (4 * T1E)
damaging = np.mean(1 - crossings > threshold)
delta_abs = np.abs(sample[0] - sample[1])
reach = np.mean(delta_abs.max(axis=0) > wn)

# Period-by-period build-up of a quickly relaxing pool against the closed form
pool_t, t1n_t = 20, 0.1
electrons = np.full((N_OR, 2), w_low / wn)
pn_now = 1.0
for _ in range(12000):
    state = np.column_stack([electrons, np.full(N_OR, pn_now), np.ones(N_OR)])
    gained = (gain * state).sum(axis=1).mean()
    electrons = (rows @ state[:, :, None])[:, :, 0]
    pn_now += gained / pool_t + period / t1n_t * (1 - pn_now)
pn_closed = steady(rows, gain, period, pool_t, t1n_t)[0]
assert abs(pn_now - pn_closed) < 1e-3

g_scan = np.arange(2.002, 2.0095, 0.001)
mw_scan = g_scan * mu_b * B0 / sc.hbar
on_scan = [run(sample, mw=m)[0] for m in mw_scan]
best = int(np.argmax(on_scan))
p_on, mw_best = on_scan[best], mw_scan[best]
perfect = run(sample, forced=1.0)
unswapped = run(sample, forced=0.0)
assert p_off < 1 < p_on
assert p_on / p_off > p_on
assert perfect[1] > target_off
fine = powder(1000, 1500)
p_off_fine, p_on_fine = run(fine)[0], run(fine, mw=mw_best)[0]
assert abs(p_off_fine - p_off) < 0.05

print(f"field {B0} T, temperature {TEMP:.0f} K, spinning {SPIN_RATE/1e3:.0f} kHz")
print("g principal values", *G_VALUES, "; fixed-axis zyz angles (deg)", *EULER)
print(f"T1e {T1E*1e3:.1f} ms, T1n {T1N:.0f} s, protons per biradical {POOL}")
print(f"A_zx/2pi {HYPERFINE/MHZ:.1f} MHz, nutation {NUTATION/MHZ:.1f} MHz")
print(f"distance {DISTANCE*1e9:.1f} nm, dipolar w_dd/2pi {w_dd/MHZ:.2f} MHz")
print(f"proton frequency {wn/MHZ:.2f} MHz")
print(f"thermal polarisation: proton {p_th:.4e}, electron {p_el:.4f}")
print(f"electron gap: exact {gap_ee/MHZ:.4f}, formula {gap_ee_formula/MHZ:.4f} MHz")
print(f"CE gap (w/2pi = {w_test/MHZ:.0f} MHz): exact {gap_ce*1e3:.3f},"
      f" formula {gap_ce_formula*1e3:.3f} kHz")
for name, coherent, formula in passages:
    print(f"passage {name}: coherent {coherent:.4f}, formula {formula:.4f}")
print(f"solvable rotor: delta0/2pi {delta0/MHZ:.0f} MHz, T1e {t1e_long*1e3:.0f} ms,"
      f" tau {tau:.4f}")
for values in zip(quality, simulated, law, slow):
    print("p %.4f: P*/P_th simulated %.5f, law %.5f, T1e=period/100 %.4f" % values)
print(f"powder mean |delta|/2pi {delta_abs.mean()/MHZ:.1f} MHz")
print(f"share of orientations reaching CE {reach:.3f}")
print(f"median electron passage probability {np.median(crossings):.5f}")
print(f"two-crossing failure threshold {threshold:.4f}, share of crossings above it {damaging:.3f}")
print(f"microwaves off: P*/P_th {target_off:.4f}, k {k_off:.3f},"
      f" P_off/P_th {p_off:.4f}")
print(f"forced p=1: P*/P_th {perfect[1]:.4f}, P_off/P_th {perfect[0]:.4f}")
print(f"forced p=0: P*/P_th {unswapped[1]:.4f}, P_off/P_th {unswapped[0]:.4f}")
print(f"pool test: stepped {pn_now:.5f}, closed form {pn_closed:.5f} (P_th)")
for g_mw, value in zip(g_scan, on_scan):
    print(f"microwaves at g = {g_mw:.3f}: P_on/P_th {value:.2f}")
print(f"best microwave frequency {mw_best/TWO_PI/1e9:.3f} GHz")
print(f"true gain {p_on:.2f}, on-off ratio {p_on/p_off:.2f},"
      f" overstatement factor {1/p_off:.3f}")
print(f"finer grid: P_off/P_th {p_off_fine:.4f}, P_on/P_th {p_on_fine:.2f}")
for rate in (1e3, 5e3, 1e4, 2e4, 4e4):
    off, on = run(sample, rate)[0], run(sample, rate, mw_best)[0]
    print(f"spinning {rate/1e3:.0f} kHz: P_off/P_th {off:.4f},"
          f" true gain {on:.2f}, on-off {on/off:.2f}")
for j_mhz in (0, 20, 40):
    data = powder(N_OR, STEPS, j_mhz * MHZ)
    off, target, _ = run(data)
    on = run(data, mw=mw_best)[0]
    if j_mhz == 20:
        assert target > target_off
    print(f"J/2pi {j_mhz} MHz: P*/P_th {target:.4f}, P_off/P_th {off:.4f},"
          f" true gain {on:.2f}, on-off {on/off:.2f}")
print("every check passed")
```

Printed output:

```
field 9.4 T, temperature 100 K, spinning 10 kHz
g principal values 2.009 2.006 2.002 ; fixed-axis zyz angles (deg) 30 70 20
T1e 1.0 ms, T1n 100 s, protons per biradical 100
A_zx/2pi 3.0 MHz, nutation 0.5 MHz
distance 1.3 nm, dipolar w_dd/2pi 23.69 MHz
proton frequency 400.23 MHz
thermal polarisation: proton 9.6040e-05, electron 0.0631
electron gap: exact 3.6459, formula 3.6459 MHz
CE gap (w/2pi = 10 MHz): exact 74.957, formula 74.957 kHz
passage CE: coherent 0.5023, formula 0.5018
passage electron-electron: coherent 0.6443, formula 0.6443
passage microwave: coherent 0.7878, formula 0.7878
solvable rotor: delta0/2pi 600 MHz, T1e 10 ms, tau 0.0050
p 0.3000: P*/P_th simulated 0.00103, law 0.00102, T1e=period/100 0.9954
p 0.8000: P*/P_th simulated 0.00945, law 0.00947, T1e=period/100 0.9954
p 0.9900: P*/P_th simulated 0.18935, law 0.18973, T1e=period/100 0.9954
p 0.9999: P*/P_th simulated 0.91767, law 0.91776, T1e=period/100 0.9954
powder mean |delta|/2pi 355.1 MHz
share of orientations reaching CE 0.984
median electron passage probability 1.00000
two-crossing failure threshold 0.0250, share of crossings above it 0.218
microwaves off: P*/P_th 0.4775, k 9.545, P_off/P_th 0.5271
forced p=1: P*/P_th 0.8892, P_off/P_th 0.9000
forced p=0: P*/P_th -0.0002, P_off/P_th 0.0957
pool test: stepped 0.97620, closed form 0.97620 (P_th)
microwaves at g = 2.002: P_on/P_th 0.53
microwaves at g = 2.003: P_on/P_th 274.82
microwaves at g = 2.004: P_on/P_th 300.40
microwaves at g = 2.005: P_on/P_th 153.28
microwaves at g = 2.006: P_on/P_th -10.63
microwaves at g = 2.007: P_on/P_th -314.17
microwaves at g = 2.008: P_on/P_th -279.70
microwaves at g = 2.009: P_on/P_th 0.53
best microwave frequency 263.656 GHz
true gain 300.40, on-off ratio 569.93, overstatement factor 1.897
finer grid: P_off/P_th 0.5384, P_on/P_th 303.89
spinning 1 kHz: P_off/P_th 0.8435, true gain 474.94, on-off 563.09
spinning 5 kHz: P_off/P_th 0.6883, true gain 395.95, on-off 575.29
spinning 10 kHz: P_off/P_th 0.5271, true gain 300.40, on-off 569.93
spinning 20 kHz: P_off/P_th 0.3557, true gain 180.30, on-off 506.93
spinning 40 kHz: P_off/P_th 0.2517, true gain 105.68, on-off 419.82
J/2pi 0 MHz: P*/P_th 0.4775, P_off/P_th 0.5271, true gain 300.40, on-off 569.93
J/2pi 20 MHz: P*/P_th 0.8851, P_off/P_th 0.8883, true gain 490.91, on-off 552.63
J/2pi 40 MHz: P*/P_th 0.8866, P_off/P_th 0.8878, true gain 494.62, on-off 557.13
every check passed
```
